Choosing a Supercell Matrix for the Greatest Defect-Image Distance

A 120-atom cell of β-Ga2O3 can separate a defect from its nearest periodic copy by 0.90 nm or by 1.07 nm. Composition, volume and number of atoms are the same in both cases. The smaller distance belongs to the best diagonal multiple of the conventional cell, 1 × 3 × 2, and the larger one to a cell whose edges are not multiples of the crystal axes. The difference lies in one input setting, the integer supercell matrix.

**What the setting means**

Let the rows of P be the primitive lattice vectors. A supercell has the rows of

S = H P

as its edges, where H is an integer matrix. (A program that stores vectors as columns needs the transpose.) Its volume is |det H| times the primitive volume, so it contains N = |det H| primitive cells. With n_p atoms per primitive cell, a perfect supercell of n atoms requires N = n/n_p to be an integer.

One defect per supercell is repeated at every supercell lattice vector. The nearest copy therefore lies at d, the length of the shortest nonzero vector of that lattice. This need not be the shortest edge, because a sum or difference of edges may be shorter.

The example uses rough cell parameters a = 1.22 nm, b = 0.30 nm, c = 0.58 nm and β = 104°. The lattice is C-centred, with primitive vectors (a − b)/2, (a + b)/2 and c. There are 10 atoms per primitive cell, so 120 atoms means N = 12.

**Listing every lattice once**

Different matrices can describe the same lattice. Swapping rows, reversing a row, or adding an integer multiple of one row to another changes the edges but not the lattice. Euclid's algorithm, applied with these operations column by column, brings H to the Hermite normal form

H = [[a, b, c], [0, e, f], [0, 0, g]],
a e g = N, 0 ≤ b < e, 0 ≤ c < g, 0 ≤ f < g.

Here the letters are integers, not cell parameters.

The form is unique. The lattice itself fixes g as the smallest positive third coordinate among vectors whose first two coordinates vanish. It fixes e as the smallest positive second coordinate among vectors whose first vanishes, and a as the smallest positive first coordinate. Two possible second rows differ by (0, 0, f − f′), so f − f′ is a multiple of g; being smaller than g in size, it is zero. For two possible first rows, b − b′ is a multiple of e and hence zero, after which c − c′ is a multiple of g and also zero.

For given a, e and g there are e choices of b and g choices each of c and f. The number of lattices is therefore

count(N) = Σ e g², summed over a e g = N.

For N = 3 this is 1 + 3 + 9 = 13; for N = 12 it is 455. For N = 2 to 5 the listed lattices were tested against subgroups generated without Hermite forms, and the two sets agreed.

**Why each basis must be reduced**

Hermite rows are good labels but poor measures of distance. Among the 455 forms, the one with the longest shortest row is

[[1, 0, 11], [0, 1, 11], [0, 0, 12]].

Its shortest row measures 6.26 nm. Yet the first row minus the second is (1, −1, 0), which is −b, so the true image distance is 0.30 nm.

A reliable reduction starts from the three edges v1, v2, v3 and adds a fourth vector,

v0 = −v1 − v2 − v3.

If two of the four have v_i·v_j > 0, let k and l label the other two and replace

v_i → −v_i, v_j → v_j, v_k → v_k + v_i, v_l → v_l + v_i.

The sum of the four remains zero and they generate the same lattice, since the old vectors can be recovered from the new ones. The sum of squared lengths changes by

|v_k + v_i|² + |v_l + v_i|² − |v_k|² − |v_l|²
= 2|v_i|² + 2v_i·(v_k + v_l)
= 2|v_i|² − 2v_i·(v_i + v_j)
= −2v_i·v_j.

The second equality uses v_k + v_l = −v_i − v_j. The sum falls at every step, so no set of four can recur. Only finitely many lattice vectors are short enough to take part, so the process stops. The number of steps depends on which pair is treated first. For the winning Hermite form, always removing the largest positive product takes 8 steps and lowers the sum from 38.95 to 5.56 nm².

At the end all p_ij = −v_i·v_j are nonnegative. Since the four vectors sum to zero, |v_i|² = Σ_{j≠i} p_ij. For any integers n_i,

|Σ n_i v_i|² = Σ_{i<j} p_ij(n_i² + n_j²) − 2Σ_{i<j} p_ij n_i n_j
= Σ_{i<j} p_ij(n_i − n_j)².

Take a nonzero lattice vector v = Σ n_i v_i. Its n_i are not all equal. Choose an integer t above the smallest n_i and not above the largest, and let S contain the indices with n_i ≥ t. An index inside S and one outside differ in n by at least 1, hence

|v|² ≥ Σ_{i in S, j not in S} p_ij = |v_S|², v_S = Σ_{i in S} v_i.

The last equality is the same formula with coefficients 1 inside S and 0 outside. Complementary sets give opposite vectors, so seven candidates remain:

v0, v1, v2, v3, v0 + v1, v0 + v2, v0 + v3.

The shortest of them gives d. A direct search, which sorted the primitive lattice vectors by length and took the first belonging to each supercell lattice, gave the same d for all 455 forms.

**Getting edges as well as a distance**

Sort the seven by length. Take the first, then the first not parallel to it, then the first outside the plane of those two. Their lengths are the successive minima: the shortest length in the lattice, the shortest off that line, and the shortest out of that plane. To see this, add the vectors v_S for all allowed t. The result is v, because the omitted part is a multiple of v0 + v1 + v2 + v3 = 0. If v lies outside a line or plane, at least one v_S does too, and it is no longer than v.

The three chosen vectors must also generate the whole lattice. Replace S by its complement where needed, so that it omits index 0. The coordinates in v1, v2, v3 are then three rows r1, r2, r3 of zeros and ones. Put m = r2 × r3, whose entries are −1, 0 or 1. Since m is perpendicular to the nonnegative rows r2 and r3, its nonzero entries cannot all have one sign unless r2 and r3 both vanish wherever m does not. That would leave these independent rows at least two other coordinates, so m would have a single nonzero entry. Thus |r1·m| ≤ 2. The value 2 requires, up to order and overall sign, m = (1, 1, −1), with rows (1, 1, 0), (1, 0, 1) and (0, 1, 1).

This exception would mean choosing v1 + v2, v1 + v3 and v2 + v3. But

|v1 + v2|² + |v1 + v3|² + |v2 + v3|²
= |v1|² + |v2|² + |v3|² + |v1 + v2 + v3|²
= |v0|² + |v1|² + |v2|² + |v3|².

Each v_i is a combination of the three chosen vectors with all coefficients ±1/2, so it lies outside the plane of the two shorter ones and is at least as long as the third minimum λ3. The right side is at least 4λ3², the left at most 3λ3². The contradiction leaves determinant ±1, and the chosen edges form a basis.

**A ceiling on what shape can achieve**

At fixed volume V no lattice exceeds

d ≤ (√2 V)^{1/3}.

To show this, scale lengths so that d = 1. The reduced lattice then has p_ij ≥ 0 and seven squared candidate lengths of at least 1. These linear conditions define a polyhedron in the six p_ij. The Gram matrix of v1, v2, v3 is linear in p, and its determinant is V².

For positive definite 3 × 3 matrices A and B,

(det(A + B))^{1/3} ≥ (det A)^{1/3} + (det B)^{1/3}.

A common change of basis makes A the identity and B diagonal with entries β_i. Divide by Π(1 + β_i)^{1/3}. The geometric means of 1/(1 + β_i) and β_i/(1 + β_i) do not exceed their arithmetic means, and those add to 1. With scaling, the inequality says that the cube root of the determinant is concave.

Every point of the polyhedron is a weighted average of vertices plus a nonnegative change of p. That change adds a positive semidefinite matrix and cannot lower the determinant, so the minimum lies at a vertex. Numerical enumeration of the vertices gives 1/2. Restoring units, V² ≥ d⁶/2, which is the stated ceiling. A face-centred cubic lattice reaches it, since its volume per point is d³/√2.

For V = 1.2358 nm³ the ceiling is (1.4142 × 1.2358)^{1/3} = 1.205 nm. It tells the user how much a change of shape could still gain, not what an integer matrix will deliver.

**Choosing the matrix**

List all Hermite forms for the desired N, reduce each, and keep those with the greatest d. Break ties by the second minimum, then the third. In the example eight forms share the greatest d and two share all three minima. The first of these is

H = [[1, 0, 2], [0, 3, 3], [0, 0, 4]].

In the conventional axes its reduced edges are

−3b − c,
a/2 − b/2 + 2c,
a/2 + 5b/2 − c.

Since b is perpendicular to c, the first length is

d = √((3 × 0.30)² + 0.58²) = 1.07 nm (10.7 Å).

The other edges are 1.18 and 1.20 nm. The distance is 89% of the ceiling and 19% above the diagonal cell's 0.90 nm. The diagonal cell is limited by 3b alone; the winner joins that short repeat to a perpendicular displacement c. At fixed shape, the same gain would need a volume larger by a factor of 1.19³ ≈ 1.7.

The tie-break has a price in symmetry. The two fully tied lattices are exchanged by the crystal's twofold axis, so neither is invariant under it, whereas the diagonal cell is. Every lattice is unchanged by inversion, so the same is true of the mirror plane perpendicular to that axis. Images in the winning cell can therefore mix states that the rotation or reflection would keep apart, or distort a defect that would keep this symmetry when isolated. If that symmetry matters, restrict the list to invariant lattices before selecting. At 120 atoms this costs nothing in d. Two of the eight tied lattices are invariant, with edges 3b + c, 3b − c and either a or a + c. The axis sends 3b + c to 3b − c and reverses the third edge. Their minima are 1.07, 1.07 and 1.22 nm, so only the second minimum is given up. At other sizes the restriction does cost distance: at 140 atoms the best invariant lattice reaches 1.16 nm against 1.21 nm.

It also pays to scan neighbouring sizes. From 120 to 140 atoms the best d rises from 1.07 to 1.21 nm, but at 160 atoms it is still 1.21 nm. (The exact equality belongs to the rounded constants: with a = 1.2214 nm, b = 0.3037 nm, c = 0.5798 nm and β = 103.83° the two sizes give 1.221 and 1.226 nm, and the 120-atom winner remains optimal at 1.08 nm against 0.91 nm for the diagonal cell.) Odd N, which no multiple of the conventional cell can reach, belongs in the scan too: 130 atoms already give 1.20 nm, though not with a lattice invariant under the twofold axis, and 150 atoms give 1.20 nm, slightly less than 140. The best diagonal cell reaches 1.16 nm at 160 atoms and falls back to 0.90 nm at 180. The benefit of a general matrix thus depends strongly on N: at 160 atoms it is about 5%.

**Changing the lattice constants**

Suppose strain multiplies every length by a factor between s_min and s_max. The old winner keeps at least s_min d, while no lattice can exceed s_max d. It therefore retains at least s_min/s_max of the new optimum. For independent changes of ±1% in a, b and c at fixed β, this guarantees just under 98%. In all eight combinations the old winner in fact remained optimal to the printed precision. Larger changes, or another phase, call for a new search.

**What a larger distance does for the energy**

For a deep state bound by a zero-range potential, the wave function is

ψ(r) = √(κ/2π) exp(−κr)/r, κ = √(2mE_b)/ħ,

where m is the effective mass and E_b the depth below the band edge. To find the overlap of two copies, use the distances r1 and r2 from their centres. From r2² = r1² + d² − 2r1 d cosθ, at fixed r1, r2 dr2 = r1 d sinθ dθ. Integration over azimuth turns the volume element into (2π/d) r1 r2 dr1 dr2, and

overlap = (κ/d)∫∫ exp[−κ(r1 + r2)] dr1 dr2.

With s = r1 + r2 from d to infinity, u = r1 − r2 from −d to d, and dr1 dr2 = ds du/2,

overlap = (κ/d)(1/2)(2d) exp(−κd)/κ = exp(−κd).

For m = 0.3 electron masses and E_b = 1 eV, κ = 2.81 nm⁻¹. The overlap is 0.080 in the diagonal cell and 0.050 in the winner. These figures refer to the nearest pair only. More distant images also contribute, and the overlap summed over all images falls only from 0.59 in the diagonal cell to 0.57 in the winner. For the periodic array, the Bloch sum of exp(−κ′r)/r must keep the isolated behaviour 1/r − κ at each centre. This gives κ′ − Σ_{R≠0} cos(k·R) exp(−κ′R)/R = κ, with energy −ħ²κ′²/2m. Solved on an 8 × 8 × 8 mesh, it gives a defect band 0.42 eV wide in the diagonal cell and 0.33 eV wide in the winner. At Γ the level lies 0.24 and 0.21 eV too deep. In this example the cell with the larger d has the smaller error, but the gain is less than the pair overlap suggests. Since all images contribute, d alone does not rank cells by band width: another 120-atom lattice has a smaller d, 1.04 nm, but a narrower band, 0.31 eV, although its level at Γ lies slightly deeper (0.218 against 0.215 eV).

A charged defect behaves differently. Let φ be the potential, per unit charge and without the factor 1/(4πε0), produced at the defect by its images and a uniform neutralizing background. The point-charge image energy is

E_image = q²e²φ/(8πε0ε).

One factor 1/2 prevents double counting. The images contribute positively to φ and the background negatively, so spacing alone does not determine the sum. At unit volume φ is −2.837 for a simple cubic lattice and −2.888 for fcc, although fcc has the greater d.

For charge +2 and ε = 11, using e²/(4πε0) = 1.44 eV nm, an fcc cell of the example's volume would give

(1/2) × 4 × 1.44 × (−2.888)/(11 × 1.073) = −0.70 eV,

where 1.073 nm is V^{1/3}. The actual winner also gives −0.70 eV, and the diagonal cell −0.68 eV. The winner has the slightly larger error. To correct a computed energy, subtract E_image, which here raises it.

Dielectric anisotropy can be included by writing r = r′ε^{1/2}. Poisson's equation becomes isotropic in r′, while a point charge acquires the factor 1/√det ε. One therefore evaluates φ for the lattice Sε^{−1/2} and divides by √det ε in place of ε. Rough constants of 10, 11 and 12 along x, y and z, with x along a and y along b, change either energy by less than 0.001 eV. This smallness depends on the assignment: other orders of the same three constants shift the diagonal cell by up to about 0.010 eV and the winner by up to about 0.004 eV.

**Where the example meets real films**

The lattice parameters are close to those of crystalline β-Ga2O3, but rounding b to 0.01 nm alone may shift it by almost 2%; use the relaxed lattice of the chosen method for production work. The mass and dielectric constants are rough values, and the 1 eV depth is a model choice. A single parabolic band with the band-edge mass is not a reliable description of a level that deep, so the overlaps and band widths above compare cell shapes within the model and are not estimates for a real deep defect. One defect in 1.236 nm³ is a density of about 8 × 10²⁰ cm⁻³, far above the roughly 10¹⁶ to 10¹⁹ cm⁻³ of ordinary doping. The ordered array is thus a computational device for approaching an isolated defect, and its −0.70 eV image term does not belong to a dilute film. That estimate assumes localized charge and full static screening; with ions held fixed, the smaller electronic dielectric constant makes its magnitude larger. Elastic interactions between images are not estimated here.

For a shallow hydrogenic donor, no choice among these 120-atom cells is adequate. Its radius is 0.0529 × 11/0.3 = 1.94 nm. With x = d/2 divided by this radius, the charge outside half the image distance is

∫_x^∞ 4t² exp(−2t) dt = exp(−2x)(1 + 2x + 2x²).

Here x = 0.276 and the fraction is 98%. Such a state needs a much larger cell or an effective-mass treatment. An amorphous oxide presents a different limit: it has no primitive lattice to multiply, so this enumeration applies to its crystalline reference phases, not to the network itself.

The numerical output below gives the size scan for even N and more digits for the main example.

Table of computed values

```
Rough cell a, b, c: 1.22, 0.30, 0.58 nm; beta 104 deg
Primitive volume: 0.1030 nm^3; atoms: 10
Target atoms: 120; index N: 12; supercell volume: 1.2358 nm^3
Subgroup counts for N = 2, 3, 4, 5: [7, 13, 35, 31]
Hermite forms at target N: 455
Polyhedron: smallest Gram determinant at a vertex: 0.500000
Winning Hermite form: [[1, 0, 2], [0, 3, 3], [0, 0, 4]]
Its shortest unreduced row: 1.1823 nm
Reduction steps: 8
Sum of four squares, start and end: 38.9480, 5.5648 nm^2
Reduced basis in primitive vectors: [[3, -3, -1], [1, 0, 2], [-2, 3, -1]]
Reduced basis in conventional a, b, c: [[0.0, -3.0, -1.0], [0.5, -0.5, 2.0], [0.5, 2.5, -1.0]]
Reduced lengths (nm): 1.0707 1.1823 1.2009
Angles 23, 13, 12 (deg): 110.57 101.35 110.93
Greatest nearest-image distance: 1.0707 nm = 10.707 angstrom
Packing ceiling: 1.2046 nm; fraction reached: 88.89 %
Forms tied in d: 8; tied in all minima: 2
Symmetry classes among full ties: 1
Largest deviation from brute-force d: 0.0e+00 nm
Best diagonal conventional cell: (1, 3, 2); d = 0.9000 nm
Gain over diagonal cell: 19.0 %
Choice by unreduced rows: [[1, 0, 11], [0, 1, 11], [0, 0, 12]]
Its shortest row and true d: 6.2623, 0.3000 nm
Scan: atoms, forms, best d (nm), diagonal d (nm), percent of ceiling
    40    35 0.7482 0.5800 89.59
    60    91 0.8601 0.5800 89.97
    80   155 0.9498 0.6000 90.26
   100   217 1.0487 0.5800 92.52
   120   455 1.0707 0.9000 88.89
   140   399 1.2143 0.5800 95.76
   160   651 1.2143 1.1600 91.59
   180   910 1.2561 0.9000 91.10
   200  1085 1.3596 1.1600 95.20
Atoms at which a diagonal cell matches the target optimum: 160
Axis strain tested: +/-1 %
Worst fraction of strained optimum kept: 1.0000; bound 0.9796
Unit-volume image potential, sc and fcc: -2.83730, -2.88828
Rough dielectric constants x, y, z: [10.0, 11.0, 12.0]; charge +2 e
Image energy, winner: mean -0.7022 eV; tensor -0.7022 eV
Image energy, diagonal: mean -0.6777 eV; tensor -0.6770 eV
Rough mass: 0.3 m_e; deep-state depth: 1.0 eV
Deep-state decay constant: 2.8061 1/nm
Deep-state overlap, winner and diagonal: 0.0496, 0.0800
Shallow-donor radius: 1.940 nm
Donor charge beyond half the image distance: 98.1 %
```
